# Repairing zone-centre acoustic modes by projecting noisy force constants: a program that tests the result

```python
"""
Result under test: noisy force constants F on a finite set of ordered atom pairs
are projected onto permutation symmetry and translation invariance by
    X_ij(d) = S_ij(d) - Lam_i - Lam_j^T,
S being the permutation average of F and Lam the solution of two small linear
systems.  X has three zero frequencies at the zone centre; without the
translation step, noise that is independent between elements gives the spurious
acoustic omega^2 an rms of sigma*sqrt(2L)/M to first order.
Symbols: L ordered pairs, d pair vector (angstrom), sigma noise per element
(eV/angstrom^2), M cell mass (u), C zone-centre force-constant matrix,
Z Born charges (e).  Eigenvalues "lam" are omega^2 in eV/(angstrom^2 u).
Negative printed frequencies denote imaginary ones.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.linalg import null_space
from scipy.optimize import brentq

# ---------- model inputs (round values, regime of cubic HfO2) ----------
a = 5.1                                  # lattice constant, angstrom
cutoff = 4.0                             # angstrom
mass = np.array([178.5, 16.0, 16.0])     # Hf, O, O
k_hfo, k_oo, k_hfhf = 3.2, 2.0, 2.0      # central springs, eV/angstrom^2
born = np.array([5.6, -2.8, -2.8])
eps_inf = 5.0
force_error, displacement = 2.0e-4, 0.01     # eV/angstrom, angstrom
sigma = force_error / displacement
n_samples = 4000
n = 3
M = mass.sum()
volume = a**3 / 4


def to_cm(lam):
    """Signed wavenumber in 1/cm from omega^2 in eV/(angstrom^2 u)."""
    si = np.abs(lam) * sc.e / 1e-20 / sc.atomic_mass
    return np.sign(lam) * np.sqrt(si) / (2 * np.pi * sc.c * 100)


# ---------- pair list ----------
cell = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
basis = a / 4 * np.array([[0, 0, 0], [1, 1, 1], [-1, -1, -1]])
I, J, d, keys, outside = [], [], [], [], []
for i, j in itertools.product(range(n), repeat=2):
    for shift in itertools.product(range(-4, 5), repeat=3):
        v = np.array(shift) @ cell + basis[j] - basis[i]
        r = np.linalg.norm(v)
        if r < cutoff:
            I.append(i)
            J.append(j)
            d.append(v)
            keys.append((i, j) + tuple(int(x) for x in np.rint(4 * v / a)))
        elif i == 0 and j > 0:
            outside.append(r)
I, J, d = np.array(I), np.array(J), np.array(d)
L = len(I)
where = {key: l for l, key in enumerate(keys)}
partner = [0, 2, 1]                      # inversion about Hf swaps the oxygens
rev = np.array([where[(k[1], k[0], -k[2], -k[3], -k[4])] for k in keys])
inv = np.array([where[(partner[k[0]], partner[k[1]], -k[2], -k[3], -k[4])]
                for k in keys])
self_pair = np.array([where[(i, i, 0, 0, 0)] for i in range(n)])
first = (I == np.arange(n)[:, None]).astype(float)
second = (J == np.arange(n)[:, None]).astype(float)
block = first[:, None, :] * second[None, :, :]
N = first @ second.T
D = np.diag(N.sum(axis=1))


def transpose(X):
    return np.swapaxes(X, -1, -2)


def row_sum(X):
    return np.einsum('il,...lab->...iab', first, X)


def symmetrise(X):
    return 0.5 * (X + transpose(X[..., rev, :, :]))


def project(F):
    S = symmetrise(F)
    A = row_sum(S)
    A_sym, A_anti = 0.5 * (A + transpose(A)), 0.5 * (A - transpose(A))
    Lam = (np.einsum('ij,...jab->...iab', np.linalg.inv(D + N), A_sym)
           + np.einsum('ij,...jab->...iab', np.linalg.pinv(D - N), A_anti))
    return S - Lam[..., I, :, :] - transpose(Lam[..., J, :, :])


def self_term_fix(F):
    X = F.copy()
    X[..., self_pair, :, :] -= row_sum(F)
    return symmetrise(X)


def centre_matrix(X):
    C = np.einsum('ijl,...lab->...iajb', block, X)
    return C.reshape(X.shape[:-3] + (3 * n, 3 * n))


root_mass = np.sqrt(np.repeat(mass, 3))


def eigen(C):
    return np.linalg.eigvalsh(C / np.outer(root_mass, root_mass))


# ---------- noise-free crystal ----------
ref = np.zeros((L, 3, 3))
for l in range(L):
    r2 = d[l] @ d[l]
    if r2 > 1e-9:
        if I[l] == 0 and J[l] == 0:
            k = k_hfhf
        elif I[l] == 0 or J[l] == 0:
            k = k_hfo
        else:
            k = k_oo if I[l] != J[l] else 0.0
        ref[l] = -k * np.outer(d[l], d[l]) / r2
ref[self_pair] = -row_sum(ref)
C_ref = centre_matrix(ref)
ev_ref = eigen(C_ref)
assert np.all(ev_ref[3:] > 0.01) and np.max(np.abs(ev_ref[:3])) < 1e-13

# ---------- noisy samples ----------
rng = np.random.default_rng(20)
noise = rng.standard_normal((n_samples, L, 3, 3))
F = ref + sigma * noise
S_all, fix_all, X_all = symmetrise(F), self_term_fix(F), project(F)

# closed form against a dense projection built from the constraints themselves
size = 9 * L
index = np.arange(size).reshape(L, 3, 3)
rows = []
for l, p, q in itertools.product(range(L), range(3), range(3)):
    row = np.zeros(size)
    row[index[l, p, q]] += 1
    row[index[rev[l], q, p]] -= 1
    rows.append(row)
for i, p, q in itertools.product(range(n), range(3), range(3)):
    row = np.zeros(size)
    row[index[I == i, p, q]] = 1
    rows.append(row)
_, sv, Vt = np.linalg.svd(np.array(rows), full_matrices=False)
rank = int(np.sum(sv > 1e-9))
normals = Vt[:rank]
flat = F[0].ravel()
dense = (flat - normals.T @ (normals @ flat)).reshape(L, 3, 3)
dense_gap = np.max(np.abs(dense - X_all[0]))
assert dense_gap < 1e-10
assert rank == 9 * (L - n) // 2 + 3 * n + 9 * n - 3

# error left after each step, relative to the raw error
err_sym = np.mean(np.sum((S_all - ref)**2, axis=(1, 2, 3)))
err_proj = np.mean(np.sum((X_all - ref)**2, axis=(1, 2, 3)))
assert abs(err_proj / (sigma**2 * (size - rank)) - 1) < 0.01

# ---------- acoustic eigenvalues at the zone centre ----------
C_sym, C_fix, C_proj = map(centre_matrix, (S_all, fix_all, X_all))
ev_sym, ev_fix, ev_proj = map(eigen, (C_sym, C_fix, C_proj))


def rms(x):
    return np.sqrt(np.mean(np.asarray(x)**2))


rms_law = sigma * np.sqrt(2 * L) / M
rms_seen = rms(ev_sym[:, :3])
assert abs(rms_seen / rms_law - 1) < 0.04      # sampling plus second order
floor = np.max(np.abs(to_cm(ev_proj[:, :3])))
assert floor < 1e-3
assert np.all(ev_fix[:, :3] < 0) and np.all(ev_fix[:, 3:] > 0)

# scaling with the noise: square root without repair, linear for the shortcut
F_quarter = ref + 0.25 * sigma * noise
q_sym = eigen(centre_matrix(symmetrise(F_quarter)))[:, :3]
q_fix = eigen(centre_matrix(self_term_fix(F_quarter)))[:, :3]
ratio_sym = np.sqrt(rms_seen / rms(q_sym))
ratio_fix = np.sqrt(rms(ev_fix[:, :3]) / rms(q_fix))
assert abs(ratio_sym - 2) < 0.06 and abs(ratio_fix - 4) < 0.12

# second-order law for the shortcut, one sample
trans_mw = np.kron(np.sqrt(mass / M)[:, None], np.eye(3))
Q_mw = null_space(trans_mw.T)
D_fix = C_fix[0] / np.outer(root_mass, root_mass)
B = Q_mw.T @ D_fix @ trans_mw
O = Q_mw.T @ D_fix @ Q_mw
second_order = np.linalg.eigvalsh(-B.T @ np.linalg.solve(O, B))
assert np.max(np.abs(second_order - ev_fix[0, :3])) < 0.01 * abs(ev_fix[0, 0])

opt_err_sym = rms(to_cm(ev_sym[:, 3:]) - to_cm(ev_ref[3:]))
opt_err_proj = rms(to_cm(ev_proj[:, 3:]) - to_cm(ev_ref[3:]))

# ---------- small wavevectors along x ----------
X0 = X_all[0]


def lowest(X, q):
    phase = np.exp(1j * q * d[:, 0])
    C = np.einsum('ijl,lab->iajb', block, X * phase[:, None, None])
    return eigen(C.reshape(9, 9))[0]


T_x = np.einsum('l,slab->sab', d[:, 0], X_all)
assert np.max(np.abs(T_x + transpose(T_x))) < 1e-10
t_all = np.sqrt(0.5 * np.sum(T_x**2, axis=(1, 2)))
t_law = sigma * np.sqrt(1.5 * np.sum(d[:, 0]**2))
assert abs(rms(t_all) / t_law - 1) < 0.04
q_tiny = 1e-6
assert abs(lowest(X0, q_tiny) / (-q_tiny * t_all[0] / M) - 1) < 0.02
q_cross = brentq(lambda q: lowest(X0, q), q_tiny, 0.3)
depth = min(lowest(X0, q) for q in np.linspace(q_tiny, q_cross, 201))
X_inv = 0.5 * (X0 + X0[inv])
assert np.max(np.abs(row_sum(X_inv))) < 1e-11
assert np.max(np.abs(X_inv - symmetrise(X_inv))) < 1e-11
assert lowest(X_inv, 1e-3) > 0
assert abs(lowest(X_inv, 2e-3) / lowest(X_inv, 1e-3) - 4) < 0.04


def speed(X):                            # km/s, slowest branch along x
    omega = 2 * np.pi * sc.c * 100 * to_cm(lowest(X, 1e-3))
    return omega / (1e-3 * 1e10) / 1000


# ---------- ionic permittivity ----------
coulomb = sc.e / sc.epsilon_0 * 1e10     # e^2/eps0 in eV angstrom
pref = coulomb / volume
Z = np.kron(born[:, None], np.eye(3))
trans = np.kron(np.ones((n, 1)), np.eye(3)) / np.sqrt(n)
Q = null_space(trans.T)
ZQ = Q.T @ Z


def trace_third(A):
    return pref * np.trace(A, axis1=-2, axis2=-1) / 3


def optical_part(C):
    return trace_third(ZQ.T @ np.linalg.inv(Q.T @ C @ Q) @ ZQ)


eps_ref = optical_part(C_ref)
K_ir = 8 / 3 * k_hfo
assert abs(eps_ref / (pref * born[0]**2 / K_ir) - 1) < 1e-9
eps_sym = trace_third(Z.T @ np.linalg.inv(C_sym) @ Z)
eps_proj = optical_part(C_proj)
O_inv = np.linalg.inv(Q.T @ C_sym @ Q)
B_all = Q.T @ C_sym @ trans
g = transpose(B_all) @ O_inv @ ZQ
W_eff = trans.T @ C_sym @ trans - transpose(B_all) @ O_inv @ B_all
acoustic_part = trace_third(transpose(g) @ np.linalg.inv(W_eff) @ g)
assert np.allclose(eps_sym, optical_part(C_sym) + acoustic_part,
                   rtol=1e-6, atol=1e-6)
e_sym, e_proj = np.abs(eps_sym - eps_ref), np.abs(eps_proj - eps_ref)
assert np.percentile(e_proj, 99) < np.percentile(e_sym, 99)

# ---------- effects left out of the model ----------


def with_field(charges):
    C = C_ref.copy()
    C[0::3, 0::3] += pref / eps_inf * np.outer(charges, charges)
    return eigen(C)


eps_static = eps_inf + eps_ref
reduced = 1 / (1 / mass[0] + 1 / (mass[1] + mass[2]))
lam_to = K_ir / reduced
assert np.min(np.abs(ev_ref - lam_to)) < 1e-10
lam_lo = with_field(born)[-1]
assert abs(lam_lo / lam_to / (eps_static / eps_inf) - 1) < 1e-8
excess = 0.05
lam_charge = with_field(born + np.array([excess, 0, 0]))[2]
assert abs(lam_charge / (pref * excess**2 / eps_static / M) - 1) < 0.02
r_out = min(outside)
dipolar = coulomb / (4 * np.pi * eps_inf) * abs(born[0] * born[1]) / r_out**3
temperature = 400.0
site_k = ref[self_pair[1], 0, 0]
u_thermal = np.sqrt(sc.k * temperature / sc.e / site_k)


def triple(x):
    return ' '.join('%.3f' % v for v in to_cm(x))


print('lattice constant %.2f A, cutoff %.2f A' % (a, cutoff))
print('springs Hf-O, O-O, Hf-Hf: %.1f %.1f %.1f eV/A^2' % (k_hfo, k_oo, k_hfhf))
print('masses Hf, O: %.1f %.1f u; cell mass %.1f u' % (mass[0], mass[1], M))
print('Born charges Hf, O: %.1f %.1f e; eps_inf %.1f' % (born[0], born[1], eps_inf))
print('force error %.1e eV/A, displacement %.3f A' % (force_error, displacement))
print('noise sigma %.4f eV/A^2; samples %d' % (sigma, n_samples))
print('ordered pairs L %d; matrix elements %d' % (L, size))
print('pair counts N, rows Hf O O:', N.astype(int).tolist())
print('eigenvalues of D+N:', np.round(np.linalg.eigvalsh(D + N), 3).tolist())
print('eigenvalues of D-N:', np.round(np.abs(np.linalg.eigvalsh(D - N)), 3).tolist())
print('independent constraints %d, free dimension %d' % (rank, size - rank))
print('closed form minus dense projection, max %.1e eV/A^2' % dense_gap)
print('rms error / raw, permutation only: %.4f' % np.sqrt(err_sym / sigma**2 / size))
print('rms error / raw, full projection: %.4f' % np.sqrt(err_proj / sigma**2 / size))
print('noise-free optical frequencies (1/cm):', np.round(to_cm(ev_ref[3:]), 1).tolist())
print('--- sample 0, acoustic frequencies at zone centre (1/cm)')
print('permutation only:', triple(ev_sym[0, :3]))
print('self-term shortcut:', triple(ev_fix[0, :3]))
print('shortcut, second-order law:', triple(second_order))
print('full projection, largest size: %.1e' % np.max(np.abs(to_cm(ev_proj[0, :3]))))
print('--- all samples')
print('rms-law spurious frequency %.2f 1/cm' % to_cm(rms_law))
print('same measure, permutation only %.2f 1/cm' % to_cm(rms_seen))
print('same measure, self-term shortcut %.2f 1/cm' % to_cm(rms(ev_fix[:, :3])))
print('largest size after projection %.1e 1/cm' % floor)
print('fraction with an imaginary mode, permutation only %.4f' % np.mean(ev_sym[:, 0] < 0))
print('mean number of imaginary modes, permutation only %.3f' % np.mean(np.sum(ev_sym < 0, axis=1)))
print('frequency ratio for 4x noise, permutation only %.3f' % ratio_sym)
print('frequency ratio for 4x noise, shortcut %.3f' % ratio_fix)
print('rms optical error, permutation only %.3f 1/cm' % opt_err_sym)
print('rms optical error, projected %.3f 1/cm' % opt_err_proj)
print('--- small q along x')
print('rms |t|: law %.4f, samples %.4f eV/A' % (t_law, rms(t_all)))
print('sample 0 |t| %.4f eV/A' % t_all[0])
print('sample 0 imaginary branch ends at q %.5f 1/A' % q_cross)
print('that q / (2 pi/a) %.5f' % (q_cross * a / (2 * np.pi)))
print('sample 0 deepest imaginary frequency %.3f 1/cm' % to_cm(depth))
print('slowest sound, noise-free %.3f km/s' % speed(ref))
print('slowest sound, projected + inversion %.3f km/s' % speed(X_inv))
print('--- ionic permittivity')
print('noise-free ionic part %.3f, static total %.3f' % (eps_ref, eps_static))
print('sample 0: permutation only %.3f, projected %.3f' % (eps_sym[0], eps_proj[0]))
print('median |error|: permutation only %.4f, projected %.4f' % (np.median(e_sym), np.median(e_proj)))
print('99th percentile |error|: permutation only %.3f' % np.percentile(e_sym, 99))
print('99th percentile |error|: projected %.3f' % np.percentile(e_proj, 99))
print('99th percentile |acoustic term| %.3f' % np.percentile(np.abs(acoustic_part), 99))
print('--- effects left out')
print('TO %.1f, LO with macroscopic field %.1f 1/cm' % (to_cm(lam_to), to_cm(lam_lo)))
print('charge-sum error %.2f e gives acoustic %.3f 1/cm' % (excess, to_cm(lam_charge)))
print('first Hf-O shell outside cutoff %.3f A' % r_out)
print('transverse dipolar constant there %.3f eV/A^2' % dipolar)
print('O site spring %.3f eV/A^2' % site_k)
print('classical O rms displacement per axis, neighbours held fixed (lower bound), %.0f K: %.4f A' % (temperature, u_thermal))
print('that / Hf-O bond length %.4f' % (u_thermal / (a * np.sqrt(3) / 4)))
print('OK')
```

Printed output:

```
lattice constant 5.10 A, cutoff 4.00 A
springs Hf-O, O-O, Hf-Hf: 3.2 2.0 2.0 eV/A^2
masses Hf, O: 178.5 16.0 u; cell mass 210.5 u
Born charges Hf, O: 5.6 -2.8 e; eps_inf 5.0
force error 2.0e-04 eV/A, displacement 0.010 A
noise sigma 0.0200 eV/A^2; samples 4000
ordered pairs L 67; matrix elements 603
pair counts N, rows Hf O O: [[13, 4, 4], [4, 13, 6], [4, 6, 13]]
eigenvalues of D+N: [30.0, 31.072, 44.928]
eigenvalues of D-N: [0.0, 12.0, 16.0]
independent constraints 321, free dimension 282
closed form minus dense projection, max 4.1e-14 eV/A^2
rms error / raw, permutation only: 0.7117
rms error / raw, full projection: 0.6834
noise-free optical frequencies (1/cm): [292.4, 292.4, 292.4, 456.6, 456.6, 456.6]
--- sample 0, acoustic frequencies at zone centre (1/cm)
permutation only: -30.789 9.696 20.375
self-term shortcut: -1.302 -0.630 -0.424
shortcut, second-order law: -1.302 -0.630 -0.424
full projection, largest size: 7.3e-06
--- all samples
rms-law spurious frequency 17.29 1/cm
same measure, permutation only 17.25 1/cm
same measure, self-term shortcut 1.50 1/cm
largest size after projection 1.1e-05 1/cm
fraction with an imaginary mode, permutation only 0.9768
mean number of imaginary modes, permutation only 1.527
frequency ratio for 4x noise, permutation only 2.001
frequency ratio for 4x noise, shortcut 4.000
rms optical error, permutation only 1.908 1/cm
rms optical error, projected 1.216 1/cm
--- small q along x
rms |t|: law 0.3533, samples 0.3534 eV/A
sample 0 |t| 0.3099 eV/A
sample 0 imaginary branch ends at q 0.01129 1/A
that q / (2 pi/a) 0.00916
sample 0 deepest imaginary frequency -1.021 1/cm
slowest sound, noise-free 3.179 km/s
slowest sound, projected + inversion 3.180 km/s
--- ionic permittivity
noise-free ionic part 20.052, static total 25.052
sample 0: permutation only 20.166, projected 20.081
median |error|: permutation only 0.1119, projected 0.0314
99th percentile |error|: permutation only 5.839
99th percentile |error|: projected 0.117
99th percentile |acoustic term| 5.779
--- effects left out
TO 292.4, LO with macroscopic field 654.6 1/cm
charge-sum error 0.05 e gives acoustic 0.838 1/cm
first Hf-O shell outside cutoff 4.229 A
transverse dipolar constant there 0.597 eV/A^2
O site spring 8.267 eV/A^2
classical O rms displacement per axis, neighbours held fixed (lower bound), 400 K: 0.0646 A
that / Hf-O bond length 0.0292
OK
```
